# Metal–Insulator Hysteresis from Iterated Perturbation Theory on the Bethe Lattice: a numerical check

```python
"""
Result under test: iterated perturbation theory (IPT) for the half-filled
paramagnetic Hubbard model on the infinite-coordination Bethe lattice has
coexisting metallic and insulating solutions for Uc1(T) < U < Uc2(T), T < Tc.

Symbols (energies in eV, imaginary time in 1/eV):
  D half bandwidth, t = D/2 hopping scale, U repulsion, T = k_B * temperature
  w  positive Matsubara frequencies (2n+1) pi T
  g  local Green function, G(iw) = i g;   g0  cavity function, G0(iw) = i g0
  s  self-energy, Sigma(iw) = i s
  lambda  largest eigenvalue of the derivative of the unmixed iteration map
"""
import numpy as np
from functools import lru_cache
from scipy import sparse
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, least_squares

KB = physical_constants["Boltzmann constant in eV/K"][0]
D = 1.0
t = D / 2
MIX = 0.7


@lru_cache(maxsize=None)
def sine_grid(n_freq):
    odd = 2 * np.arange(n_freq) + 1
    x, weight = np.polynomial.legendre.leggauss(int(1.25 * n_freq))
    x, weight = (x + 1) / 4, weight / 4      # tau/beta on (0, 1/2)
    return odd, x, weight, np.sin(np.pi * np.outer(odd, x))


class IPT:
    def __init__(self, T, n_freq=128):
        self.T = T
        odd, x, weight, self.S = sine_grid(n_freq)
        self.w = odd * np.pi * T
        self.tau = x / T
        self.dtau = 2 * weight / T           # both halves of (0, beta)

    def to_time(self, g, third):
        """G(tau) from g with tail -1/w + third/w^3."""
        w, T = self.w, self.T
        rest = g + 1 / w - third / w**3
        return (-0.5 + third * self.tau * (1 / T - self.tau) / 4
                + 2 * T * (rest @ self.S))

    def sigma(self, g0, third, U):
        g0_tau = self.to_time(g0, third)
        return U**2 * (self.S @ (self.dtau * g0_tau**3)), g0_tau

    def step(self, g, U):
        cavity = self.w - t**2 * g
        s, g0_tau = self.sigma(-1 / cavity, t**2, U)
        return -1 / (cavity - s), s, g0_tau

    def metal_seed(self):
        return -(np.sqrt(self.w**2 + 4 * t**2) - self.w) / (2 * t**2)

    def atomic_seed(self, U):
        return -self.w / (self.w**2 + U**2 / 4)

    def solve(self, g, U, tol=1e-10):
        for _ in range(30000):
            change = self.step(g, U)[0] - g
            g = g + MIX * change
            if np.max(np.abs(change)) < tol:
                return g
        raise AssertionError("iteration did not converge")

    def linearize(self, g, U):
        new, s, g0_tau = self.step(g, U)
        g0 = -1 / (self.w - t**2 * g)
        K = (self.S * (self.dtau * 3 * U**2 * g0_tau**2)) @ (
            2 * self.T * self.S.T * g0**2)
        J = t**2 * new[:, None]**2 * (K - np.eye(len(g)))
        return new, J, -new**2 * 2 * s / U

    def growth(self, g, U):
        return np.max(np.linalg.eigvals(self.linearize(g, U)[1]).real)

    def fermi_weight(self, g, U):
        """Thermal weight -beta G(beta/2)/pi.

        This is the spectrum A(E) averaged with 1/(2 pi T cosh(E/(2 T))).
        In the insulator nearly all of it comes from the tails of this
        factor, beyond 3 T, so it does not measure A(0) there.
        """
        w, T = self.w, self.T
        third = t**2 + U**2 / 4
        sign = (-1.0)**np.arange(len(w))
        mid = (-0.5 + third / (16 * T**2)
               + 2 * T * np.sum(sign * (g + 1 / w - third / w**3)))
        return -mid / (np.pi * T)

    def double_occ(self, g, s, U):
        w, T = self.w, self.T
        return 0.25 - (U / (16 * T)
                       + 2 * T * np.sum(s * g / U - U / (4 * w**2)))


def trace(T, n_freq=128, points=60, U_start=1.8, U_end=3.4):
    """Follow the solution curve at prescribed g(w_0); U is an unknown."""
    m = IPT(T, n_freq)
    g = m.solve(m.metal_seed(), U_start)
    g_end = m.solve(m.atomic_seed(U_end), U_end)
    y = np.linspace(np.log(-g[0]), np.log(-g_end[0]), points)
    gs, Us = [g], [U_start]
    for k in range(1, points):
        if k == 1:
            g, U = gs[0].copy(), Us[0]
        else:
            g, U = 2 * gs[-1] - gs[-2], 2 * Us[-1] - Us[-2]
        g[0] = -np.exp(y[k])
        for _ in range(40):
            new, J, dU = m.linearize(g, U)
            F = new - g
            if np.max(np.abs(F)) < 1e-10:
                break
            M = J - np.eye(len(g))
            M[:, 0] = dU
            delta = np.linalg.solve(M, -F)
            U += delta[0]
            g[1:] += delta[1:]
        else:
            raise AssertionError("continuation did not converge")
        gs.append(g)
        Us.append(U)
    # the curve that left the metal must arrive at the iterated insulator
    assert abs(Us[-1] - U_end) < 1e-5
    return y[::-1], np.array(Us[::-1]), gs[::-1]


def folds(T, n_freq=128):
    y, Us, gs = trace(T, n_freq)
    curve = CubicSpline(y, Us)
    turning = np.sort(curve.derivative().roots(extrapolate=False))
    assert len(turning) == 2
    return float(curve(turning[0])), float(curve(turning[1])), (y, Us, gs)


def steepest(T):
    y, Us, _ = trace(T)
    curve = CubicSpline(y, Us)
    fine = np.linspace(y[0], y[-1], 6001)
    slope = curve(fine, 1)
    k = np.argmax(slope)
    return slope[k], float(curve(fine[k]))


def exact_impurity(levels, hops, U, T, w):
    """Full diagonalization; returns g(w) and the double occupancy."""
    n_site = 1 + len(levels)
    n_orb = 2 * n_site
    lower = sparse.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    parity = sparse.diags([1.0, -1.0])
    c = []
    for j in range(n_orb):
        op = sparse.identity(1)
        for k in range(n_orb):
            part = parity if k < j else lower if k == j else sparse.identity(2)
            op = sparse.kron(op, part, format="csr")
        c.append(op)
    one = sparse.identity(2**n_orb, format="csr")
    n_up, n_dn = c[0].T @ c[0], c[n_site].T @ c[n_site]
    H = U * (n_up - 0.5 * one) @ (n_dn - 0.5 * one)
    for first in (0, n_site):
        for k, (e, v) in enumerate(zip(levels, hops), start=1):
            b = c[first + k]
            hop = c[first].T @ b
            H = H + e * (b.T @ b) + v * (hop + hop.T)
    E, V = np.linalg.eigh(H.toarray())
    p = np.exp(-(E - E[0]) / T)
    p /= p.sum()
    weight = (V.T @ (c[0] @ V))**2 * (p[:, None] + p[None, :])
    gap2 = (E[:, None] - E[None, :])**2
    g = np.array([-np.sum(weight * x / (x**2 + gap2)) for x in w])
    docc = np.sum(p * np.sum(V * ((n_up @ n_dn) @ V), axis=0))
    return g, docc


def bath_function(levels, hops, w):
    return sum(v**2 * w / (w**2 + e**2) for e, v in zip(levels, hops))


def semicircle_g(w_eff):
    theta = (np.arange(4000) + 0.5) * np.pi / 4000
    rho = 2 * np.sin(theta)**2 / 4000
    eps = D * np.cos(theta)
    return np.array([-np.sum(rho * x / (x**2 + eps**2)) for x in w_eff])


# ---- self-energy: atomic limit and weak coupling against diagonalization
m = IPT(0.2)
g_at, _ = exact_impurity([], [], 2.6, m.T, m.w)
s_at = m.sigma(-1 / m.w, 0.0, 2.6)[0]
atomic_error = np.max(np.abs(s_at / (m.w + 1 / g_at) - 1))
assert atomic_error < 1e-7
levels, hops = [-0.6, 0.6], [0.35, 0.35]
hyb = bath_function(levels, hops, m.w)
deviation = []
for U in (0.2, 0.1):
    g_ex, _ = exact_impurity(levels, hops, U, m.T, m.w[:1])
    s_ex = m.w[0] + hyb[0] + 1 / g_ex[0]
    s_2 = m.sigma(-1 / (m.w + hyb), sum(v**2 for v in hops), U)[0][0]
    deviation.append(s_2 / s_ex - 1)
order_ratio = deviation[0] / deviation[1]
assert abs(deviation[1]) < 0.02 and 3.4 < order_ratio < 4.6

# ---- double occupancy from the frequency sum against the direct average
m = IPT(0.1)
g_ex, d_ex = exact_impurity(levels, hops, 2.0, m.T, m.w)
s_ex = m.w + bath_function(levels, hops, m.w) + 1 / g_ex
assert abs(m.double_occ(g_ex, s_ex, 2.0) - d_ex) < 2e-5

# ---- noninteracting thermal weight against the density of states
theta = (np.arange(4000) + 0.5) * np.pi / 4000
direct = np.sum(2 * np.sin(theta)**2 / 4000
                / (2 * np.pi * m.T * np.cosh(D * np.cos(theta) / (2 * m.T))))
g_free = m.solve(m.atomic_seed(1.0), 0.0)
assert abs(m.fermi_weight(g_free, 0.0) - direct) < 1e-5

# ---- folds at three temperatures and the critical point
window = {}
for kelvin in (250, 350, 450):
    window[kelvin] = folds(KB * kelvin)
Uc1, Uc2, (y, Us, gs) = window[350]
assert window[250][1] > Uc2 > window[450][1]
assert window[250][0] > Uc1 > window[450][0]
Uc1_fine, Uc2_fine, _ = folds(KB * 350, 192)
grid_error = max(abs(Uc1 - Uc1_fine), abs(Uc2 - Uc2_fine))
assert grid_error < 2e-4
Tc = brentq(lambda T: steepest(T)[0], 0.035, 0.06, xtol=1e-5)
U_crit = steepest(Tc)[1]

# ---- stability: lambda exceeds one exactly on the backward-running branch
T = KB * 350
m = IPT(T)
slope = CubicSpline(y, Us)(y, 1)
lam = np.array([m.growth(g, U) for g, U in zip(gs, Us)])
clear = np.abs(slope) > 1e-2     # spline slope is not sharper than this
assert np.array_equal(lam[clear] > 1, slope[clear] > 0)
assert np.any(lam > 1)

# ---- derivative by differences; predicted against observed convergence
U_rate = Uc2 - 0.02
g_fix = m.solve(m.metal_seed(), U_rate, 1e-11)
J = m.linearize(g_fix, U_rate)[1]
v = g_fix * np.cos(np.arange(len(g_fix)))
h = 1e-5
difference = (m.step(g_fix + h * v, U_rate)[0]
              - m.step(g_fix - h * v, U_rate)[0]) / (2 * h)
assert np.max(np.abs(difference - J @ v)) < 1e-6 * np.max(np.abs(J @ v))
lam_rate = m.growth(g_fix, U_rate)
predicted_rate = 1 - MIX * (1 - lam_rate)
g, last = g_fix * (1 + 1e-4), None
for _ in range(5000):
    change = m.step(g, U_rate)[0] - g
    g = g + MIX * change
    size = np.linalg.norm(change)
    if last is not None and size < 1e-8:
        break
    last = size
observed_rate = size / last
assert abs(observed_rate - predicted_rate) < 2e-3

# ---- sweeps by plain iteration
U_grid = np.round(np.arange(2.0, 3.2001, 0.05), 2)


def sweep(model):
    up, down = [], []
    g = model.metal_seed()
    for U in U_grid:
        g = model.solve(g, U)
        up.append(g)
    g = model.atomic_seed(U_grid[-1])
    for U in U_grid[::-1]:
        g = model.solve(g, U)
        down.append(g)
    return up, down[::-1]


up, down = sweep(m)
split = np.array([np.max(np.abs(a - b)) for a, b in zip(up, down)])
assert np.array_equal(split > 1e-4, (U_grid > Uc1) & (U_grid < Uc2))
metal_in = m.solve(m.metal_seed(), Uc2 - 0.1)
insul_in = m.solve(m.atomic_seed(3.0), Uc1 + 0.1)
for U, survives in ((Uc2 - 0.002, True), (Uc2 + 0.002, False),
                    (Uc1 + 0.002, True), (Uc1 - 0.002, False)):
    a, b = m.solve(metal_in, U), m.solve(insul_in, U)
    assert (np.max(np.abs(a - b)) > 1e-4) == survives
hot_up, hot_down = sweep(IPT(1.1 * Tc))
hot_split = max(np.max(np.abs(a - b)) for a, b in zip(hot_up, hot_down))
assert hot_split < 1e-6
low1, low2, _ = folds(0.9 * Tc)
cool = IPT(0.9 * Tc)
U_low = (low1 + low2) / 2
assert np.max(np.abs(cool.solve(cool.metal_seed(), U_low)
                     - cool.solve(cool.atomic_seed(U_low), U_low))) > 1e-3

# ---- both solutions in the middle of the window; lattice Green function
U_mid = (Uc1 + Uc2) / 2
pair = {"metal": m.solve(m.metal_seed(), U_mid),
        "insulator": m.solve(m.atomic_seed(U_mid), U_mid)}
data = {}
for name, g in pair.items():
    s = m.step(g, U_mid)[1]
    assert np.max(np.abs(semicircle_g(m.w[:30] - s[:30]) - g[:30])) < 1e-7
    data[name] = (m.fermi_weight(g, U_mid), m.double_occ(g, s, U_mid), s)
assert data["metal"][0] > data["insulator"][0] > 0
assert abs(data["metal"][2][0]) < abs(data["metal"][2][1])
assert abs(data["insulator"][2][0]) > abs(data["insulator"][2][1])

# ---- heat pulse at fixed U: metal, heated, cooled again
U_pulse = (Uc2 + window[450][1]) / 2
model = m
g = g_start = m.solve(m.metal_seed(), U_pulse)
cycle = [(350, m.fermi_weight(g, U_pulse))]
for kelvin in (370, 390, 410, 430, 450, 430, 410, 390, 370, 350):
    new_model = IPT(KB * kelvin)
    g = new_model.solve(np.interp(new_model.w, model.w, g), U_pulse)
    model = new_model
    if kelvin in (450, 350):
        cycle.append((kelvin, model.fermi_weight(g, U_pulse)))
        cold = model.solve(model.atomic_seed(U_pulse), U_pulse)
        assert np.max(np.abs(g - cold)) < 1e-6
assert np.max(np.abs(g - g_start)) > 1e-2

# ---- IPT self-energy against diagonalization, same four-level bath
solver = {}
for name, g in pair.items():
    target = -t**2 * g[:60]

    def misfit(q):
        lev, hp = [-q[1], q[1], -q[3], q[3]], [q[0], q[0], q[2], q[2]]
        return bath_function(lev, hp, m.w[:60]) / target - 1

    fit = least_squares(misfit, [0.2, 0.2, 0.25, 1.2])
    q = fit.x
    lev, hp = [-q[1], q[1], -q[3], q[3]], [q[0], q[0], q[2], q[2]]
    hyb = bath_function(lev, hp, m.w)
    s_ipt = m.sigma(-1 / (m.w + hyb), sum(v**2 for v in hp), U_mid)[0][0]
    g_ed, _ = exact_impurity(lev, hp, U_mid, T, m.w[:1])
    s_ed = m.w[0] + hyb[0] + 1 / g_ed[0]
    solver[name] = (s_ipt, s_ed, np.max(np.abs(fit.fun)))

# ---- other neglected effects
z = 100
t_bond = t / np.sqrt(z)
J_bond = -np.linalg.eigvalsh([[0, 2 * t_bond], [2 * t_bond, U_mid]])[0]
neel = z * J_bond / 4
assert abs(neel / (t**2 / U_mid) - 1) < 0.01
volume_jump, volts, length_nm, spacing_nm = 0.01, 1.0, 20.0, 0.3
band_change = 1 - (1 + volume_jump)**(-5 / 3)
field = volts / (length_nm * 1e-7) / 1e6

print(f"half bandwidth D = {D:.2f} eV, hopping scale t = {t:.2f} eV")
print(f"operating temperature 350 K, k_B T = {T:.5f} eV")
print(f"frequencies {len(m.w)}, time nodes {len(m.tau)}, mixing {MIX}")
print(f"atomic-limit self-energy, relative error {atomic_error:.1e}")
print(f"weak coupling, relative deviation at U=0.2 eV {deviation[0]:.3e}")
print(f"weak coupling, relative deviation at U=0.1 eV {deviation[1]:.3e}")
print(f"ratio of these deviations {order_ratio:.3f}")
for kelvin, (a, b, _) in window.items():
    print(f"{kelvin} K: Uc1 = {a:.4f} eV, Uc2 = {b:.4f} eV, "
          f"width {1000 * (b - a):.1f} meV")
print(f"change of folds with 192 frequencies {grid_error:.1e} eV")
print(f"critical point: k_B Tc = {Tc:.5f} eV, Tc = {Tc / KB:.1f} K")
print(f"critical repulsion U = {U_crit:.4f} eV")
print(f"sweeps at 1.1 Tc: largest difference of g {hot_split:.1e} 1/eV")
print(f"at 0.9 Tc: Uc1 = {low1:.4f} eV, Uc2 = {low2:.4f} eV")
print("350 K sweeps: U (eV), thermal weight up, down (1/eV)")
for U, a, b in zip(U_grid, up, down):
    if Uc1 - 0.1 < U < Uc2 + 0.1:
        print(f"  {U:.2f}  {m.fermi_weight(a, U):.5f}  "
              f"{m.fermi_weight(b, U):.5f}")
print(f"largest lambda on the unstable branch {lam.max():.3f}")
print(f"lambda of metal at U = {U_rate:.4f} eV: {lam_rate:.4f}")
print(f"error factor predicted {predicted_rate:.4f}, "
      f"observed {observed_rate:.4f}")
print(f"middle of window U = {U_mid:.4f} eV, w_0 = {m.w[0]:.4f} eV")
for name, (weight, docc, s) in data.items():
    print(f"{name}: thermal weight {weight:.5f} 1/eV, double occ. {docc:.4f}")
    print(f"  Im Sigma at w_0, w_1: {s[0]:.4f}, {s[1]:.4f} eV")
print("thermal-weight ratio metal/insulator "
      f"{data['metal'][0] / data['insulator'][0]:.2f}")
print(f"heat pulse at U = {U_pulse:.4f} eV: temperature, thermal weight")
for kelvin, weight in cycle:
    print(f"  {kelvin} K  {weight:.5f} 1/eV")
for name, (a, b, err) in solver.items():
    print(f"{name}, 4-level bath: Im Sigma(w_0) IPT {a:.4f}, exact {b:.4f} eV")
    print(f"  largest relative misfit of the bath {err:.1e}")
print(f"mean-field Neel scale {neel:.4f} eV = {neel / KB:.0f} K")
print(f"relative window width {100 * (Uc2 - Uc1) / U_mid:.2f} %")
print(f"bandwidth loss for {100 * volume_jump:.0f} % volume growth "
      f"{100 * band_change:.2f} %")
print(f"{volts:.0f} V over {length_nm:.0f} nm: {field:.2f} MV/cm, drop per "
      f"{spacing_nm} nm {1000 * volts * spacing_nm / length_nm:.1f} meV")
print("no test failed")
```

Output:

```
half bandwidth D = 1.00 eV, hopping scale t = 0.50 eV
operating temperature 350 K, k_B T = 0.03016 eV
frequencies 128, time nodes 160, mixing 0.7
atomic-limit self-energy, relative error 3.2e-12
weak coupling, relative deviation at U=0.2 eV -1.512e-04
weak coupling, relative deviation at U=0.1 eV -3.786e-05
ratio of these deviations 3.995
250 K: Uc1 = 2.5713 eV, Uc2 = 2.9559 eV, width 384.6 meV
350 K: Uc1 = 2.5470 eV, Uc2 = 2.7497 eV, width 202.7 meV
450 K: Uc1 = 2.5124 eV, Uc2 = 2.5778 eV, width 65.3 meV
change of folds with 192 frequencies 1.0e-11 eV
critical point: k_B Tc = 0.04690 eV, Tc = 544.2 K
critical repulsion U = 2.4632 eV
sweeps at 1.1 Tc: largest difference of g 1.9e-09 1/eV
at 0.9 Tc: Uc1 = 2.4946 eV, Uc2 = 2.5227 eV
350 K sweeps: U (eV), thermal weight up, down (1/eV)
  2.45  0.51544  0.51544
  2.50  0.50017  0.50017
  2.55  0.48198  0.03059
  2.60  0.45983  0.01114
  2.65  0.43175  0.00580
  2.70  0.39284  0.00326
  2.75  0.00190  0.00190
  2.80  0.00114  0.00114
largest lambda on the unstable branch 1.198
lambda of metal at U = 2.7297 eV: 0.8481
error factor predicted 0.8937, observed 0.8937
middle of window U = 2.6483 eV, w_0 = 0.0948 eV
metal: thermal weight 0.43283 1/eV, double occ. 0.0428
  Im Sigma at w_0, w_1: -0.6345, -1.2130 eV
insulator: thermal weight 0.00592 1/eV, double occ. 0.0223
  Im Sigma at w_0, w_1: -7.9083, -3.1608 eV
thermal-weight ratio metal/insulator 73.09
heat pulse at U = 2.6637 eV: temperature, thermal weight
  350 K  0.42251 1/eV
  450 K  0.00928 1/eV
  350 K  0.00493 1/eV
metal, 4-level bath: Im Sigma(w_0) IPT -0.6319, exact -1.0187 eV
  largest relative misfit of the bath 3.8e-02
insulator, 4-level bath: Im Sigma(w_0) IPT -8.0127, exact -8.3658 eV
  largest relative misfit of the bath 2.9e-02
mean-field Neel scale 0.0943 eV = 1094 K
relative window width 7.65 %
bandwidth loss for 1 % volume growth 1.64 %
1 V over 20 nm: 0.50 MV/cm, drop per 0.3 nm 15.0 meV
no test failed
```
